\section{When Dzyaloshinskii--Moriya anisotropy can be rotated away}

\subsection{Premises and conventions}

Spins $\mathbf S_i$ of length $S$ (in units of $\hbar$) sit on the sites of a connected lattice. Each bond $\langle ij\rangle$ carries a nonzero coupling $J_{ij}$ and a proper rotation $R_{ij}$:
\begin{equation}
H=\sum_{\langle ij\rangle}J_{ij}\,\mathbf S_i\cdot R_{ij}\mathbf S_j ,\qquad R_{ij}\in SO(3),\quad R_{ji}=R_{ij}^{T}.
\label{eq:H}
\end{equation}
Each bond is counted once, and $J>0$ is antiferromagnetic. Because spins on different sites commute, the condition on $R_{ji}$ makes a bond term independent of the direction in which the bond is read.

Let $R_{ij}$ turn vectors by $\theta$ about the unit vector $\mathbf n$, so that $R\mathbf v=\cos\theta\,\mathbf v+(1-\cos\theta)\,\mathbf n(\mathbf n\cdot\mathbf v)+\sin\theta\,\mathbf n\times\mathbf v$. With $\mathbf S_i\cdot(\mathbf n\times\mathbf S_j)=-\mathbf n\cdot(\mathbf S_i\times\mathbf S_j)$ the bond term becomes
\begin{equation}
J\cos\theta\,\mathbf S_i\cdot\mathbf S_j+J(1-\cos\theta)(\mathbf n\cdot\mathbf S_i)(\mathbf n\cdot\mathbf S_j)-J\sin\theta\,\mathbf n\cdot(\mathbf S_i\times\mathbf S_j).
\label{eq:DM}
\end{equation}
The last term is a Dzyaloshinskii--Moriya (DM) coupling with vector $\mathbf D=-J\sin\theta\,\mathbf n$. The form \eqref{eq:H} therefore ties the DM term to a definite symmetric anisotropy.

For a closed loop $i_0\to i_1\to\dots\to i_{n-1}\to i_0$ define the loop product, or flux,
\begin{equation}
W=R_{i_0i_1}R_{i_1i_2}\cdots R_{i_{n-1}i_0}.
\end{equation}

\subsection{The loop criterion}

\textbf{Claim.} Site rotations turn \eqref{eq:H} into an isotropic Heisenberg model if and only if $W=1$ for every closed loop. The couplings $J_{ij}$ are then unchanged.

Write $\mathbf S_i=O_i\mathbf S_i'$ with $O_i\in SO(3)$. Proper rotations preserve the spin commutators, so the change is unitary. The bond term becomes $J_{ij}\,\mathbf S_i'\cdot O_i^TR_{ij}O_j\mathbf S_j'$. The nine operators $S_i'^aS_j'^b$ are linearly independent, so the bond is isotropic with some coupling $J'_{ij}$ precisely when
\begin{equation}
J_{ij}\,O_i^TR_{ij}O_j=J'_{ij}\,1 .
\end{equation}
Determinants give $J_{ij}^3=J_{ij}'^3$, hence $J'_{ij}=J_{ij}$ and
\begin{equation}
R_{ij}=O_iO_j^T .
\label{eq:pure}
\end{equation}

\emph{Necessity.} If \eqref{eq:pure} holds on all bonds, then
\begin{equation}
W=O_{i_0}O_{i_1}^TO_{i_1}O_{i_2}^T\cdots O_{i_{n-1}}O_{i_0}^T=1 .
\end{equation}

\emph{Sufficiency.} Let all loop products be the identity. Choose a root site $0$, set $O_0=1$, and let $O_i$ be the ordered product of bond rotations along a path from $i$ to $0$. Following one path to the root and another one back gives a closed loop, whose product is $1$; both paths therefore define the same $O_i$. For a bond $ij$, take the path that first steps to $j$. It gives $O_i=R_{ij}O_j$, which is \eqref{eq:pure}. This proves the claim.

\subsection{Symmetry that survives a flux}

A set of site rotations $\mathbf S_i\to Q_i\mathbf S_i$ leaves $H$ unchanged when $Q_i^TR_{ij}Q_j=R_{ij}$, that is,
\begin{equation}
Q_i=R_{ij}Q_jR_{ij}^T .
\label{eq:Q}
\end{equation}
Carried round a loop that starts at the root, this requires $Q_0=WQ_0W^T$. Conversely, a $Q_0$ that commutes with every such $W$ defines all $Q_i$ consistently through \eqref{eq:Q}. Three cases follow.

\begin{enumerate}
\item All $W=1$. Any $Q_0$ is allowed, and $H$ has a full $SO(3)$ symmetry with generators $\sum_i\mathbf S_i'=\sum_iO_i^T\mathbf S_i$.
\item Some $W\neq1$, and all $W$ are rotations about one axis $\mathbf m$ (Abelian flux). Rotations $Q_0$ about $\mathbf m$ survive as a continuous symmetry.
\item The $W\neq1$ have no common axis. Suppose that rotations about some $\mathbf m$, by every angle, commuted with all $W$. Since $W$ carries a rotation about $\mathbf m$ into one about $W\mathbf m$ by the same angle, this would require $W\mathbf m=\mathbf m$ for all $W$, which contradicts the premise. No continuous symmetry made of site rotations is left.
\end{enumerate}

An Abelian flux is thus already enough to destroy the mapping. Take a triangle of spins $1/2$ with equal $J$ and a turn $\theta$ about $z$ on each of the bonds $1\to2\to3\to1$. Since $R_z(\theta)$ multiplies $S^+=S^x+iS^y$ by $e^{i\theta}$, one reversed spin hops with amplitude $\tfrac12Je^{\pm i\theta}$. Its diagonal energy is $J(\tfrac14-\tfrac14-\tfrac14)=-J/4$. The energies are
\begin{equation}
E_k=-\tfrac14J+J\cos(k+\theta),\quad k=0,\pm\tfrac{2\pi}{3};\qquad E_{\uparrow\uparrow\uparrow}=\tfrac34J .
\end{equation}
Each level also occurs with all spins reversed. At $\theta=0$ the state $k=0$ joins the fully aligned states in a quartet. For small $\theta\neq0$ it lies $J(1-\cos\theta)$ below them. At $3\theta=2\pi$ the loop product is $1$ and the set of levels is again that of the Heisenberg triangle.

\subsection{Consequences for magnons}

Suppose that all $W=1$, that the mapped couplings are periodic and of finite range, and that the ground state has magnetic long-range order. The order breaks the continuous symmetry of case 1, and Goldstone's theorem gives gapless magnons. In case 2 the theorem applies if the order breaks the remaining rotation symmetry. In case 3 this argument protects no gapless mode. Nor does it protect the full set of gapless modes when terms outside the form \eqref{eq:H} are added.

A square lattice with nearest-neighbour coupling $J>0$ shows this explicitly. Let the mapped Hamiltonian contain an added easy-plane term,
\begin{equation}
H'=J\sum_{\langle ij\rangle}\left(\mathbf S_i'\cdot\mathbf S_j'-\delta\,S_i'^zS_j'^z\right),\qquad 0\le\delta\le1 .
\label{eq:xxz}
\end{equation}
Expand about N\'eel order along $x$ at zero temperature and keep terms of second order in the bosons. Turning one sublattice by $\pi$ about $z$ makes the order uniform and changes the bond term to
\begin{equation}
-S^x_iS^x_j-S^y_iS^y_j+(1-\delta)S^z_iS^z_j .
\end{equation}
Insert $S^x=S-a^\dagger a$, $S^y=\sqrt S\,q$ and $S^z=\sqrt S\,p$, where $q=(a+a^\dagger)/\sqrt2$ and $p=(a-a^\dagger)/(i\sqrt2)$. Then $a^\dagger a=(q^2+p^2-1)/2$, and each site has four bonds. With lattice constant $a_{\rm s}$ and $\gamma_{\mathbf k}=\tfrac12(\cos k_xa_{\rm s}+\cos k_ya_{\rm s})$ the quadratic part is, up to a constant,
\begin{equation}
H_2=\tfrac12\,4JS\sum_{\mathbf k}\left\{(1-\gamma_{\mathbf k})\,q_{\mathbf k}q_{-\mathbf k}+\left[1+(1-\delta)\gamma_{\mathbf k}\right]p_{\mathbf k}p_{-\mathbf k}\right\}.
\end{equation}
These are harmonic oscillators, so
\begin{equation}
\hbar\omega_{\mathbf k}=4JS\sqrt{(1-\gamma_{\mathbf k})\left[1+(1-\delta)\gamma_{\mathbf k}\right]} .
\label{eq:w}
\end{equation}
At $\mathbf k=0$, where $\gamma=1$, the mode is gapless for every $\delta$; it turns the order within the plane. At $\mathbf k=(\pi,\pi)/a_{\rm s}$, where $\gamma=-1$,
\begin{equation}
\hbar\omega=4JS\sqrt{2\delta}.
\label{eq:gap}
\end{equation}
Both modes are gapless at $\delta=0$, the isotropic case.

\subsection{Staggered octahedra in a cubic crystal field}

Consider a model of one Sr$_2$IrO$_4$ layer. Rigid IrO$_6$ octahedra on sublattices $A$ and $B$ are turned about $z$ by $+\alpha$ and $-\alpha$, with $0<\alpha<\pi/4$. Each Ir site has five electrons in $t_{2g}$ orbitals that a cubic crystal field leaves degenerate, with spin--orbit coupling $\lambda\mathbf L\cdot\mathbf s$, $\lambda>0$. In the axes of the local octahedron the upper doublet, at energy $+\lambda$, is
\begin{equation}
\begin{aligned}
|\Uparrow\rangle&=\tfrac1{\sqrt3}\left(|xy,\uparrow\rangle+|yz,\downarrow\rangle+i|zx,\downarrow\rangle\right),\\
|\Downarrow\rangle&=\tfrac1{\sqrt3}\left(-|xy,\downarrow\rangle+|yz,\uparrow\rangle-i|zx,\uparrow\rangle\right).
\end{aligned}
\label{eq:doublet}
\end{equation}
Four electrons fill the lower quartet and one occupies this doublet. Within it $\mathbf L+2\mathbf s=-2\tilde{\mathbf S}$, where $\tilde{\mathbf S}$ is the pseudospin $1/2$ in local axes. The magnetic moment $-\mu_B(\mathbf L+2\mathbf s)=2\mu_B\tilde{\mathbf S}$ is thus parallel to the pseudospin. Motion is restricted to the doublet, with one repulsion energy $U$ for double occupation and no Hund's coupling.

\emph{Hopping.} Let $i\in A$ and $j\in B$ be neighbours along $x$. Their shared oxygen lies on the local axis $+x_i$ and on $-x_j$. In the two-centre description $yz$ does not couple to its $p$ orbitals, because its angular momentum about the bond is $\pm2$. The orbital $zx$ couples to $p_z$, and $xy$ couples to the $p$ orbital along the local $y$ axis with equal strength. The two local $y$ axes enclose the angle $2\alpha$. Eliminating the oxygen to second order therefore gives
\begin{equation}
t_{zx}=t,\qquad t_{xy}=t\,\hat{\mathbf y}_i\cdot\hat{\mathbf y}_j=t\cos2\alpha .
\end{equation}
The hop conserves the electron spin. Spin states referred to the two local frames overlap as $e^{i\alpha}$ for $\uparrow$ and $e^{-i\alpha}$ for $\downarrow$. Projection onto \eqref{eq:doublet} gives
\begin{equation}
t_\Uparrow=\tfrac t3\left(\cos2\alpha\,e^{i\alpha}+e^{-i\alpha}\right)=\tfrac{2t}3\left(\cos^3\alpha-i\sin^3\alpha\right)\equiv\tau e^{-i\chi},
\end{equation}
with $\tau$ real and $\tan\chi=\tan^3\alpha$. Further, $t_\Downarrow=t_\Uparrow^*$, and there is no pseudospin flip.

\emph{Exchange.} The redefinition $c'_{j\sigma}=e^{-i\sigma\chi}c_{j\sigma}$ removes the phases. For $|\tau|\ll U$, second-order perturbation theory leaves the triplet of the bond at zero, since the Pauli principle blocks its hopping. The singlet is lowered by $4\tau^2/U$. Up to a constant the bond energy is therefore $J\tilde{\mathbf S}_i\cdot\tilde{\mathbf S}_j'$ with $J=4\tau^2/U$. From $\tilde S_j'^+=c'^\dagger_{j\Uparrow}c'_{j\Downarrow}=e^{2i\chi}\tilde S_j^+$ one reads $\tilde{\mathbf S}_j'=R_z(2\chi)\tilde{\mathbf S}_j$. In common axes $\mathbf S_i=R_z(\alpha)\tilde{\mathbf S}_i$ and $\mathbf S_j=R_z(-\alpha)\tilde{\mathbf S}_j$, so that
\begin{equation}
H_{ij}=J\,\mathbf S_i\cdot R_z(2\varphi)\mathbf S_j,\qquad \varphi=\alpha+\arctan(\tan^3\alpha).
\label{eq:phi}
\end{equation}
The addition theorem for the tangent puts this in the form
\begin{equation}
\tan\varphi=\frac{\tan\alpha}{1-\tan^2\alpha}=\tfrac12\tan2\alpha .
\label{eq:tan}
\end{equation}
To first order in the rotation $\varphi=\alpha$; the next term is $\alpha^3$.

\emph{Flux.} Quarter turns about an $A$ site map the layer onto itself and carry the $x$ bond into the other three bonds of that site. The pseudospin turns as a vector, and $R_z(2\varphi)$ commutes with turns about $z$. Every bond read from $A$ to $B$ thus carries $R_z(2\varphi)$, and every bond read from $B$ to $A$ its inverse. A closed loop alternates between the sublattices, so $W=1$. The criterion is met with
\begin{equation}
O_A=R_z(\varphi),\qquad O_B=R_z(-\varphi).
\end{equation}

\emph{Canting.} A classical N\'eel state $\mathbf S'=\pm S\mathbf n$ becomes $\mathbf S_A=SR_z(\varphi)\mathbf n$ and $\mathbf S_B=-SR_z(-\varphi)\mathbf n$. For $\mathbf n$ in the plane each moment is turned by $\varphi$ in the same sense as its octahedron, and the mean spin per site is $S\sin\varphi\;\hat{\mathbf z}\times\mathbf n$. All directions $\mathbf n$ have the same energy, and by \eqref{eq:gap} with $\delta=0$ the magnons are gapless.

\subsection{Numerical illustration}

Take a staggered rotation $\alpha=12^\circ$ and an assumed coupling $J=60$ meV. Equation \eqref{eq:tan} gives the canting angle
\begin{equation}
\varphi=12.55^\circ ,
\end{equation}
which exceeds $\alpha$ by $0.55^\circ$. With the moment $2\mu_BS=\mu_B$ of the doublet, the classical net moment for in-plane order is $\mu_B\sin\varphi=0.217\,\mu_B$ per Ir site. By \eqref{eq:DM} with $\theta=2\varphi$ the bond contains
\begin{center}
\begin{tabular}{lll}
isotropic exchange & $J\cos2\varphi$ & 54.3 meV\\
DM coupling & $J\sin2\varphi$ & 25.5 meV\\
symmetric anisotropy & $J(1-\cos2\varphi)$ & 5.67 meV
\end{tabular}
\end{center}

Together these three terms give zero magnon gap. If the symmetric anisotropy were dropped and the DM term kept, the site rotations would lead to \eqref{eq:xxz} with $\delta=1-\cos2\varphi=2\sin^2\varphi$, because turns about $z$ leave $S^z$ unchanged. Equation \eqref{eq:gap} would then give, for $S=1/2$,
\begin{equation}
\hbar\omega=8JS\sin\varphi=4J\sin\varphi=52.2\ \text{meV}.
\end{equation}
In this model the symmetric anisotropy of 5.67 meV cancels the whole of that gap, as the identity flux requires.